Why the doubly positive silicon self-interstitial favours the tetrahedral site

An extra silicon atom at the tetrahedral site T of the silicon lattice has a low, s-like a1 level and a high, threefold p-like t2 level. Its four valence electrons give the neutral configuration a1² t2². The doubly positive atom is a1² t2⁰. In the simple model used here it favours T for two reasons that must be taken together. The filled a1 pair is a round closed shell, repelled by the filled bonds around it, and this repulsion is weaker at T than at the competing hexagonal site H. The t2 level is costly to occupy at T, and in the 2+ state it is empty, so the cost is not paid. Emptying t2 removes an obstacle; the a1 shell then supplies the preference.

The derivation below compares T with H. Split configurations, in which two atoms share one lattice site, are outside the calculation.

**What ionization does to a site preference**

Let E_X(q) be the energy of the defect with charge q at site X. Assume fixed host atoms and independent electrons, and let ε_X be the level that holds the last two electrons of the neutral defect. Adding these electrons to the 2+ state gives

E_X(0) = E_X(2+) + 2ε_X.

Writing this for H and for T, subtracting and rearranging gives

E_H(2+) − E_T(2+) = E_H(0) − E_T(0) + 2(ε_T − ε_H).

A positive left side means that T is lower. If the last two electrons lie higher at T than at H, removing them shifts the preference towards T by twice the level difference. The Fermi level does not enter, because both sites give up the same number of electrons to the same reservoir.

The identity gives the change of preference, not its final sign. For that, the closed-shell energy E_X(2+) is needed as well.

**A model with filled neighbours**

The interstitial carries one s orbital at E_s = −14 eV and three p orbitals at E_p = −5 eV, measured from vacuum. Each host atom j shows it one filled σ orbital at E_b = −10 eV, a simple substitute for the filled bonds at that atom that ignores their directions. Host orbitals do not overlap one another. With r_j the distance and n_j the unit vector from the interstitial to atom j, the overlaps are

S_sj = a_s exp[−(r_j − R)/λ]

S_pj = a_p exp[−(r_j − R)/λ] (n_j)_p,

where a_s = 0.12, a_p = 0.20, R = 0.235 nm and λ = 0.060 nm. The coupling follows the extended Hückel rule: it is the overlap multiplied by

h_o = K(E_o + E_b)/2, K = 1.75,

where o means s or p. This gives h_s = −21 eV and h_p = −13.125 eV.

At T the point group is T_d: s belongs to a1 and the three p orbitals to t2. At H it is D3d, whose threefold axis lies along [111]. There the p orbital along the axis is a2u and the two across it are eu, while s is even under inversion. With p orbitals along the symmetry axes of each site, different interstitial orbitals couple to mutually orthogonal combinations of host orbitals. They can therefore be treated one at a time.

For one orbital φ, define

G = Σ_j S_j², χ = Σ_j S_j g_j / √G,

where g_j are the host orbitals. The overlap of φ with χ is Σ_j S_j²/√G = √G, and their coupling is h√G. Other combinations of host orbitals in this channel are orthogonal to χ and stay at E_b. The two remaining levels E make the determinant of H − ES vanish:

(E_o − E)(E_b − E) − G(h − E)² = 0.

Multiplying out and collecting powers of E gives

(1 − G)E² − (E_o + E_b − 2hG)E + E_o E_b − h²G = 0.

For a p orbital, the lower root is mainly host bond and is filled. The upper root is mainly p and is the level called t2, a2u or eu. For small G, put E = E_p + δ and keep first order. The first factor is −δ and the second is E_b − E_p, so

δ ≈ G(h_p − E_p)²/(E_p − E_b) > 0.

The p level is pushed up by the filled orbitals below it, in proportion to G. The question of which site has the higher level becomes one of geometry.

**Why t2 is high at T**

At T the four nearest atoms lie along directions of the type (±1, ±1, ±1)/√3. Each contributes 1/3 to the squared direction cosine along x, making 4/3 in all. The six next atoms lie along ±x, ±y and ±z and contribute 2. The same holds for y and z, so all three p orbitals have the same G.

The distances are 0.2351 nm and a/2 = 0.2715 nm, for lattice constant a = 0.543 nm. The squared exponentials are 0.996 and 0.296, hence

G_t2 ≈ 0.20² × (4/3 × 0.996 + 2 × 0.296) = 0.0768.

More distant atoms bring this to 0.0770. In the quadratic equation the coefficients become

0.923E² + 12.98E + 36.74 = 0,

with energies in eV. The upper root is −3.93 eV. The push from the neighbours has raised the p level by 1.07 eV, to 0.97 eV above the valence edge, placed at −4.9 eV. The conduction edge is at −3.8 eV, so t2 lies just below it.

At H the six nearest atoms form a puckered ring. In units of a/8 their positions relative to H are the permutations of (−1, −1, 3) and the negatives of these. The squared cosine of the angle to [111] is

cos²θ = (−1 − 1 + 3)²/(3 × 11) = 1/33.

The ring therefore lies almost in the plane across the axis, where the a2u orbital has its node. Its distance is 0.2251 nm, the squared exponential is 1.39, and its contribution to G is 0.04 × 6/33 × 1.39 = 0.0101. The next eight atoms, at 0.353 nm, comprise two on the axis and six with cos²θ = 49/81. Their contribution is 0.04 × 5.63 × 0.0198 = 0.0045. Thus

G_a2u ≈ 0.0146,

and the a2u level is at −4.81 eV, raised by only 0.19 eV. The two eu orbitals point into the ring, have G = 0.1628, and lie at −2.56 eV.

The sum of G over the three p orbitals is larger at H (0.340) than at T (0.231). H is thus the more crowded site for the p shell as a whole. But two paired electrons need only one orbital, and H offers one that avoids the nearest atoms. At T cubic symmetry divides the crowding equally, so no p orbital escapes it. This is the sense in which t2 is high-lying, and it gives

2(ε_T − ε_H) = 2(−3.928 + 4.806) eV = 1.756 eV.

**Why the filled a1 shell prefers T**

The s orbital also forms two levels with its host combination. At T they are at −14.70 and −7.67 eV. Both lie below the valence edge and both are filled in the 2+ state. Two filled levels span the same space as φ and χ, so the s orbital keeps a Mulliken population of 2 electrons. This is the precise meaning here of a filled a1 level.

The sum of the two roots follows from the quadratic equation:

E₁ + E₂ = (E_s + E_b − 2h_s G_s)/(1 − G_s).

Each level holds two electrons. Subtracting the energy of the separated closed shells gives

E_rep = 2[(E_s + E_b − 2h_s G_s)/(1 − G_s) − (E_s + E_b)].

Over the common denominator the numerator is −2h_s G_s + G_s(E_s + E_b), so

E_rep = 2(E_s + E_b − 2h_s)G_s/(1 − G_s).

Since 2h_s = K(E_s + E_b), the first bracket equals (1 − K)(E_s + E_b). It is positive because K exceeds 1 and the orbital energies are negative; here it is 18 eV. This is closed-shell repulsion: with overlap, the upper level rises by more than the lower one falls.

For an s orbital direction does not matter, and every neighbour counts by distance alone. The values are G_s = 0.0831 at T and 0.1225 at H:

E_rep(T) = 36 × 0.0831/0.9169 eV = 3.26 eV

E_rep(H) = 36 × 0.1225/0.8775 eV ≈ 5.02 eV.

The repulsion favours T by 1.76 eV. That this resembles the 1.756 eV found above is a coincidence of the chosen parameters; one comes from the s overlaps and the other from the p overlaps.

A smaller term works the other way. The filled bonds donate some charge into the p orbitals, lowering the lower root of each p channel. With two electrons in each such root, the energy is

E_don = 2 Σ_p (E_lower,p − E_b).

At T each root is lowered by 0.134 eV, so E_don = −2 × 3 × 0.134 eV = −0.80 eV. At H the total is −1.08 eV. "Empty t2" therefore means that the upper t2 level is empty, not that the p orbitals hold no charge: at T their population is 0.38 electrons.

Adding the terms gives closed-shell energies of 2.459 eV at T and 3.949 eV at H:

E_H(2+) − E_T(2+) = 1.490 eV.

For the neutral atom the level energies must be added:

E_H(0) − E_T(0) = 1.490 − 1.756 eV = −0.266 eV.

With the lattice fixed and only these two sites compared, the neutral atom is lower at H and the doubly positive atom is lower at T. The 2+ result keeps its sign for decay lengths between 0.04 and 0.16 nm. The neutral one does not: at 0.050 nm the neutral atom is lower at T by 0.31 eV.

Nor is H a resting place for the neutral atom in this model. Moves of 0.010 nm away from H lower its energy by 0.01 to 0.02 eV. On the straight line from T to H its lowest energy lies about a third of the way along, 0.35 eV below H.

The causal part of the a1 shell can be isolated by setting a_s = 0 while holding everything else fixed. The 2+ preference then becomes −0.27 eV: H wins, because donation alone is left. An empty t2 level without the a1 repulsion would not select T in this model.

The limit of small overlap shows when the a1 effect wins. Define W = Σ_j exp[−2(r_j − R)/λ]. Then G_s = a_s²W, and the three p values of G add to a_p²W. Expanding the lower p root about E_b, as was done for the upper root, gives a shift −G(h_p − E_b)²/(E_p − E_b) = −1.95G, in eV. To leading order

E(2+) ≈ (36a_s² − 3.91a_p²)W = 0.362W,

again in eV. For the orbital energies chosen here, the bracket is positive if a_s/a_p exceeds about 0.33; the ratio used is 0.6. A second condition is W_H > W_T. This does not follow from the nearest distance alone, since T has ten atoms within 0.272 nm and H has six. With the present decay length, W is about 5.8 at T and 8.5 at H. The leading-order preference is then about 1.0 eV, against 1.49 eV from the full equations, so higher orders in the overlap are substantial but do not change the sign.

**Why occupied t2 also destabilizes T locally**

The argument so far compares two sites. There is also a local effect at T. Let the atom move by u = (u_x, u_y, u_z), and consider the change of the t2 levels to first order. A half-turn about z reverses u_x and u_y but leaves every diagonal element of the level matrix unchanged, so these elements cannot contain u_x or u_y. A half-turn about x excludes u_z in the same way. The xy element is unchanged by the half-turn about z and can contain only u_z. The other elements follow by cyclic permutation:

M = g × [[0, u_z, u_y], [u_z, 0, u_x], [u_y, u_x, 0]].

Along [111] each component is u/√3. The matrix with zeros on the diagonal and ones elsewhere has eigenvalues 2, −1 and −1, so the level shifts are

2gu/√3, −gu/√3, −gu/√3.

The single level belongs to the p orbital pointing along the displacement. Diagonalizing the full model on a fragment of 103 host atoms gives slopes of −21.9 eV/nm for this level and +10.9 eV/nm for the other two, with u positive towards H. The ratio is −2, as symmetry requires.

Whichever way the atom moves along [111], some t2 level falls linearly. Two paired electrons occupy it, and the neutral atom is driven off T. This is the Jahn–Teller effect. For a displacement of 0.010 nm the linear terms predict −0.44 eV towards H and −0.22 eV away from it. The full energy changes are −0.34 and −0.18 eV; the differences are of second and higher order in u. Towards H, the falling level is the one that becomes a2u.

Parallel spins do not remove the instability. With one electron in each of the two lowest t2 levels, the linear energy slope is −21.9 + 10.9 = −10.9 eV/nm towards H, to rounding, and twice −10.9 eV/nm in the opposite direction.

In the 2+ state the upper t2 levels are empty. The energy is then a nondegenerate function of position, and the half-turns forbid any term linear in u. Symmetry alone would permit either a minimum or a maximum. In the model it is a minimum: moves of 0.010 nm in both senses along [111], [100] and [110] raise the energy by 0.018 to 0.021 eV. Among 13 equally spaced points on the straight line from T to H, T has the lowest 2+ energy. The model has no core repulsion, so it cannot be used where the interstitial comes much closer to a host atom than it does at H: at about 0.17 nm it gives some 2+ energies below that of T.

**The Fermi level**

Two electrons removed from the defect enter a reservoir at Fermi level E_F. The quantity to compare is therefore E(2+) + 2E_F against E(0). Doubly positive T and neutral H have equal energy when

E_T(2+) + 2E_F = E_H(2+) + 2ε_H,

which gives

E_F = ε_H + [E_H(2+) − E_T(2+)]/2.

Measured from the valence edge, this is 0.094 + 1.490/2 = 0.84 eV. Of these two states, 2+ at T is the lower one below this value, as in p-type material, and neutral H is the lower one above it. If the neutral atom may instead take its lowest position on the line from T to H, the crossing falls to 0.66 eV. At one fixed site the energy of the singly positive state, including its reservoir term, is the average of the 2+ and neutral values. It therefore cannot lie below both. Electron repulsion and relaxation can change that.

Two limits restrict the use of the level formula. If t2 rose above the conduction edge, the last two electrons would go to the edge instead, and ε_T would have to be replaced by the edge energy. If a2u sank below the valence edge, the electrons removed at H would come from the edge. The a2u level is only 0.09 eV above that edge, so its place in the gap is not a firm result.

**How far this carries over to silicon**

The lattice constant, the gap of 1.1 eV and the relative permittivity of 12 used below are close to those of silicon. The orbital energies, overlaps and decay length are round choices, so 1.49 eV is not a predicted energy for the real defect. The p energy matters most clearly when it is low. With E_p = −5.5 eV the a2u level at H lies at −5.29 eV, below the valence edge, and is filled by two electrons from that edge. With the edge held at −4.9 eV, this reduces the 2+ preference from 1.42 to about 0.64 eV. At E_p = −6.0 eV the same filling reverses it, to about −0.40 eV, so that H is favoured. Calculated 3p energies of a free silicon atom range from roughly −4 to −8 eV, depending on the method, so the choice of −5 eV is not a neutral one. Density-functional calculations do place the doubly positive interstitial at T, and they find other arrangements, including split ones, competitive for the neutral atom. They also treat antibonding host states, which are absent here and can push t2 down.

The assumption that fails most visibly is the rigid lattice. Let the nearest shell move radially, with a spring of 1200 eV/nm² on each atom. It moves outward by 0.009 nm at T and 0.013 nm at H, and the 2+ preference falls from 1.49 to 0.84 eV. The more crowded site gains more from relaxation.

The charge also polarizes the crystal. Treating the crystal as a dielectric outside a cavity whose radius is the relaxed nearest distance changes the preference by −0.31 eV, leaving 0.53 eV. This is a measure of scale: a continuum is unreliable at one bond length, and a more detailed polarization energy could differ by an amount comparable with what remains. The model shows how such a mechanism can work. It does not settle the sign in real silicon, nor show that this mechanism decides the site there.

The screened repulsion of two electrons at a distance of 0.235 nm is about 0.51 eV. If it is the same at both sites, it leaves the neutral site preference unchanged but raises the Fermi level at which 2+ at T and neutral H have equal energy by half that amount, to about 1.09 eV, almost the conduction edge. This crossing then no longer separates the lowest states. A single electron in t2 at T pays no pair repulsion, so the singly positive atom at T lies below the doubly positive one as soon as E_F exceeds the t2 level, 0.97 eV above the valence edge. If the singly positive atom may move from T towards H, this happens already at 0.75 eV. Relaxation of the neutral atom, not calculated here, would move the crossing again. The direct change from 2+ at T to neutral H at a Fermi level of 0.84 eV is thus a property of the simple model with the atom held at one of these two sites. Thermal energy at 300 K, 0.026 eV, is small beside the estimated site preference. The numerical output lists the inputs and energies behind these comparisons.

Values computed for the example and the checks

```
INPUTS (round, roughly silicon-like; energies from vacuum)
lattice constant: 0.543 nm
overlap reference distance: 0.235 nm
overlap decay length: 0.060 nm
s, p, bond energies: -14.0, -5.0, -10.0 eV
s, p overlap amplitudes: 0.12, 0.20
Hueckel factor K: 1.75 (no unit)
valence, conduction edges: -4.9, -3.8 eV
coupling h for s, p: -21.000, -13.125 eV
host atoms in fragment: 103
LEVELS AND GEOMETRY
nearest distance T, H: 0.2351, 0.2251 nm
G for s at T, H: 0.0831, 0.1225
G for t2 at T, a2u and eu at H: 0.0770, 0.0146, 0.1628
filled a1 pair of levels at T: -14.701, -7.667 eV
t2 at T from vacuum: -3.928 eV
t2 at T above valence edge: 0.972 eV
a2u at H from vacuum: -4.806 eV
a2u at H above valence edge: 0.094 eV
eu at H from vacuum: -2.557 eV
2+ gross s, p populations at T: 2.000, 0.382
ENERGIES (preference = E_H - E_T; positive favours T)
a1 repulsion at T, H: 3.264, 5.024 eV
donation energy at T, H: -0.805, -1.076 eV
2+ total at T, H: 2.459, 3.949 eV
2+ preference: 1.490 eV
neutral preference: -0.266 eV
twice level difference T - H: 1.756 eV
2+ preference without s overlap: -0.272 eV
crossing Fermi level above valence edge: 0.839 eV
DISPLACEMENTS FROM T
t2 slopes, singlet and doublet: -21.86, 10.93 eV/nm
test displacement: 0.010 nm
2+ rise, smallest and largest: 0.0182, 0.0205 eV
neutral change along +[111], -[111]: -0.338, -0.179 eV
NEGLECTED EFFECTS
spring constant per nearest atom: 1200 eV/nm^2
outward relaxation at T, H: 0.0094, 0.0126 nm
2+ preference after relaxation: 0.837 eV
relative permittivity: 12.0 (no unit)
cavity polarization change of preference: -0.310 eV
preference with both: 0.528 eV
screened repulsion of two electrons: 0.510 eV
thermal energy at 300 K: 0.0259 eV
```
